# Appendix: Photon recycling, effective lifetime and external yield

## 1. Definitions and result

A p-type direct-gap semiconductor film of thickness $d$ and refractive index $n$ lies on a transparent substrate of index $n_s$, with air above it and $1<n_s<n$. The film extends without limit in its plane. Its absorption coefficient at photon energy $E$ is $\alpha(E)$, and each photon absorbed in the film creates one electron–hole pair. Light that enters the substrate does not return. The substrate sends back thermal radiation at the film temperature $T$, as the air side does.

The acceptor density is $N_A$, the intrinsic density $n_i$, and the equilibrium electron density $n_0=n_i^2/N_A$. The excess electron density $\Delta$ is uniform and much smaller than $N_A$. Excess electrons recombine radiatively at the rate $BN_A\Delta$ per volume and nonradiatively at the rate $\Delta/\tau_{nr}$. Hence

$$\frac1{\tau_r}=BN_A,\qquad \frac1{\tau_0}=\frac1{\tau_r}+\frac1{\tau_{nr}},\qquad \eta_{int}=\frac{\tau_0}{\tau_r}.$$

A photon emitted in the film leaves through the front face with probability $p_e$, enters the substrate with probability $p_s$, or is reabsorbed with probability $p_r$, so that $p_e+p_s+p_r=1$. The external yield $\eta_{ext}$ is the number of photons leaving through the front face per pair created by the pump. The radiative-limit voltage $V_{rad}$ is the voltage at which front emission alone would balance the pump.

The result to be derived is

$$B_{eff}=(1-p_r)B,\qquad \tau_{eff}=\frac{\tau_0}{1-\eta_{int}p_r},\qquad \eta_{ext}=\frac{\eta_{int}\,p_e}{1-\eta_{int}\,p_r},$$

$$p_e=\left\langle\frac{a_f}{4n^2\alpha d}\right\rangle,\qquad p_s=\left\langle\frac{n_s^2a_s}{4n^2\alpha d}\right\rangle,\qquad qV_{oc}=qV_{rad}+k_BT\ln\eta_{ext}.$$

The brackets denote an average over the spectrum of the photons emitted inside the film. The absorptances $a_f(E)$ and $a_s(E)$ refer to unpolarised light falling on the film from the air and from the substrate, averaged over the hemisphere of incidence with the weight $\cos\theta$. The factor $n_s^2$ belongs to the substrate face; for a face in air it is 1.

## 2. First derivation: following each photon

### Yield as a series

One pair created by the pump emits a photon with probability $\eta_{int}$. That photon leaves through the front with probability $p_e$, or creates a new pair with probability $p_r$. The new pair starts the same sequence again. The probability of reaching the $k$-th reabsorption is therefore $\rho^k$, with $\rho=\eta_{int}p_r<1$. Adding the front emission of all generations gives

$$\eta_{ext}=\sum_{k=0}^{\infty}\rho^k\,\eta_{int}p_e=\frac{\eta_{int}p_e}{1-\eta_{int}p_r}.$$

### Lifetime as a series

Let the time between emission and reabsorption be much shorter than $\tau_0$. Each pair ends at the rate $1/\tau_0$, whatever its generation. If every ending were followed by a new pair, the number of endings up to time $t$ would follow a Poisson distribution with mean $t/\tau_0$. In fact each ending is followed by a new pair with probability $\rho$. The probability that a pair exists at time $t$, after $k$ reabsorptions, is thus

$$P_k(t)=\rho^k\,\frac{(t/\tau_0)^k}{k!}\,e^{-t/\tau_0}.$$

The sum over generations is an exponential series:

$$\sum_{k=0}^{\infty}P_k(t)=e^{-(1-\rho)t/\tau_0}.$$

The excess density decays exponentially with $\tau_{eff}=\tau_0/(1-\rho)$. Since $\eta_{int}/\tau_0=1/\tau_r$,

$$\frac1{\tau_{eff}}=\frac1{\tau_0}-\frac{p_r}{\tau_r}=\frac1{\tau_{nr}}+(1-p_r)BN_A .$$

The radiative term has the form $B_{eff}N_A$ with $B_{eff}=(1-p_r)B$. Recycling multiplies the lifetime and the front emission by the same factor, $1/(1-\rho)$.

### Escape probabilities from rays

Let both faces be flat, transmit fully below the critical angle and reflect fully above it. With $\mu$ the cosine of the angle between a ray and the film normal, the critical values are

$$\mu_1=\sqrt{1-1/n^2},\qquad \mu_s=\sqrt{1-n_s^2/n^2}.$$

Emission is isotropic and uniform in depth. The fraction of photons travelling upward within $d\mu$ is $d\mu/2$. A ray that starts at depth $z$ with $\mu>\mu_1$ reaches the front with probability $e^{-\alpha z/\mu}$. The average over depth gives

$$p_e(E)=\frac12\int_{\mu_1}^1 d\mu\,\frac1d\int_0^d e^{-\alpha z/\mu}dz
=\frac1{2\alpha d}\int_{\mu_1}^1\mu\left(1-e^{-\alpha d/\mu}\right)d\mu .$$

Now send light onto the film from the air, with cosine of incidence $c$. Snell's law reads $1-c^2=n^2(1-\mu^2)$, so $c\,dc=n^2\mu\,d\mu$. The light crosses the film once and passes into the substrate. Its absorptance is

$$a_f=2\int_0^1 c\left(1-e^{-\alpha d/\mu}\right)dc=2n^2\int_{\mu_1}^1\mu\left(1-e^{-\alpha d/\mu}\right)d\mu .$$

Comparison of the two integrals yields $p_e(E)=a_f/(4n^2\alpha d)$.

For the substrate face, rays with $\mu>\mu_1$ contribute as much as they do at the front. Rays with $\mu_s<\mu<\mu_1$ are reflected at the front and can leave through the substrate. Downward rays travel $(d-z)/\mu$ and upward rays $(d+z)/\mu$. Their depth averages add up to $(\mu/\alpha d)(1-e^{-2\alpha d/\mu})$, so

$$p_s(E)=p_e(E)+\frac1{2\alpha d}\int_{\mu_s}^{\mu_1}\mu\left(1-e^{-2\alpha d/\mu}\right)d\mu .$$

Light arriving from the substrate in this angular range crosses the film twice. Snell's law now gives $n_s^2\,c\,dc=n^2\mu\,d\mu$, and the same comparison yields $p_s(E)=n_s^2a_s/(4n^2\alpha d)$. Averaging over the emitted spectrum $S(E)$, normalised to unit area, gives $p_e$ and $p_s$. All other rays are reabsorbed, because $\alpha>0$ throughout the spectrum.

### Voltage from the carrier density

A pump that creates $G$ pairs per volume and time maintains $\Delta=G\tau_{eff}$. The results for yield and lifetime combine to $\eta_{ext}=p_e\tau_{eff}/\tau_r$, so

$$\Delta=\frac{G\tau_r}{p_e}\,\eta_{ext}.$$

If front emission alone balanced the pump, $p_e\Delta_{rad}/\tau_r=G$ would hold. Hence $\Delta=\eta_{ext}\Delta_{rad}$. With Boltzmann statistics and an unchanged hole density, $\Delta=n_0(e^{qV/k_BT}-1)$. When both exponentials are much larger than 1, the ratio of the densities becomes

$$e^{q(V_{oc}-V_{rad})/k_BT}=\eta_{ext},$$

which is the stated voltage relation.

## 3. Second derivation: detailed balance of the whole film

### Emission in equilibrium

For $E\gg k_BT$ the equilibrium photon flux in vacuum, per area, solid angle and energy, is

$$b(E)=\frac{2E^2}{h^3c^2}\,e^{-E/k_BT}.$$

Here $c$ is the speed of light. In a medium of index $n$ the flux is $n^2b$. Inside the film this isotropic flux is absorbed at the rate $4\pi n^2\alpha b$ per volume and energy. Detailed balance makes the emission rate equal to it. Per area of film, the internal emission is

$$R_0=d\int4\pi n^2\alpha b\,dE=d\,B\,n_i^2 .$$

This equation fixes $B$. It also fixes the internal spectrum, $S(E)\propto n^2\alpha b$.

The flux absorbed from the air is $\pi a_fb$, since $\int\cos\theta\,d\Omega=\pi$ over the hemisphere. The flux absorbed from the substrate is $\pi n_s^2a_sb$. Kirchhoff's law for a reciprocal body states that the film emits the same amounts through the respective faces:

$$F_0=\int\pi a_fb\,dE,\qquad F_{s0}=\int\pi n_s^2a_sb\,dE .$$

The escape probability is the number of photons leaving divided by the number emitted inside:

$$p_e=\frac{F_0}{R_0}=\frac{\int\pi a_fb\,dE}{\int4\pi n^2\alpha d\,b\,dE}=\left\langle\frac{a_f}{4n^2\alpha d}\right\rangle .$$

In the same way $p_s=F_{s0}/R_0$. No ray has been traced.

### Balance under excitation

Let the quasi-Fermi levels be split by $qV$, with $E-qV\gg k_BT$ throughout the spectrum and $\alpha$ unchanged. Spontaneous emission then grows by the factor $e^{qV/k_BT}$. The excess over equilibrium is proportional to

$$X=e^{qV/k_BT}-1=\Delta/n_0 .$$

Draw the boundary of the balance around the whole film. Reabsorption inside this boundary creates as many pairs as the reabsorbed photons had removed, so it drops out. The pairs lost per area and time are

$$L=X\left(F_0+F_{s0}+\frac{n_0d}{\tau_{nr}}\right).$$

The excess number of electrons per area is $d\,\Delta=d\,n_0X$. Its decay rate after the pump is switched off is

$$\frac1{\tau_{eff}}=\frac{L}{d\,n_0X}=\frac1{\tau_{nr}}+\frac{F_0+F_{s0}}{d\,n_0}.$$

The last term equals $B_{eff}N_A$. This gives the effective coefficient directly from absorptances:

$$B_{eff}=\frac{F_0+F_{s0}}{d\,n_i^2}=(p_e+p_s)\frac{R_0}{d\,n_i^2}=(1-p_r)B .$$

In the steady state the yield is front emission divided by total loss. Division by $R_0$ and use of $n_0d/(\tau_{nr}R_0)=\tau_r/\tau_{nr}=1/\eta_{int}-1$ lead to

$$\eta_{ext}=\frac{XF_0}{L}=\frac{p_e}{p_e+p_s+1/\eta_{int}-1}=\frac{\eta_{int}p_e}{1-\eta_{int}p_r}.$$

The same substitution in the decay rate gives $1/\tau_{eff}=(1-\eta_{int}p_r)/\tau_0$.

### Voltage from the photon flux

At open circuit the pump creates $\Phi=L$ pairs per area and time. Since $XF_0=\eta_{ext}L$,

$$F_0\left(e^{qV_{oc}/k_BT}-1\right)=\eta_{ext}\Phi,\qquad F_0\left(e^{qV_{rad}/k_BT}-1\right)=\Phi .$$

For exponentials much larger than 1, division and a logarithm give $qV_{oc}=qV_{rad}+k_BT\ln\eta_{ext}$.

The choice of face does not affect $V_{oc}$. If emission into the substrate is counted as well, the reference flux $F_0$ and the yield grow by the same factor, $1+p_s/p_e$. The lower $V_{rad}$ and the higher yield then compensate each other.

## 4. Both routes for a model film

The temperature is 300 K. The following parameters are assumed: gap $E_g$ = 1.4 eV, $n$ = 3.5, $n_s$ = 1.5, $d$ = 1000 nm, $N_A$ = 10¹⁷ cm⁻³, $n_i$ = 2 × 10⁶ cm⁻³, $\tau_{nr}$ = 200 ns and $\Phi$ = 10¹⁷ cm⁻² s⁻¹. The absorption is assumed to be zero below the gap and $\alpha=\alpha_1\sqrt{(E-E_g)/k_BT}$ above it, with an assumed $\alpha_1$ = 5000 cm⁻¹. The faces are those of the ray derivation in Section 2, and the spectrum $S(E)$ is that fixed by detailed balance in Section 3.

These inputs give $B$ = 8.70 × 10⁻¹⁰ cm³ s⁻¹, $\tau_r$ = 11.5 ns, $\tau_0$ = 10.9 ns and $\eta_{int}$ = 0.946. The reabsorption probability is $p_r$ = 0.936. In the table, the first route uses ray integrals and the series, and the second uses absorptances and the balance of the whole film.

| Quantity | First route | Second route |
|---|---:|---:|
| $p_e$ | 0.01590 | 0.01590 |
| $p_s$ | 0.04837 | 0.04837 |
| $B_{eff}$ (cm³ s⁻¹) | 5.588 × 10⁻¹¹ | 5.588 × 10⁻¹¹ |
| $\tau_{eff}$ (ns) | 94.44 | 94.44 |
| $\eta_{ext}$ | 0.1306 | 0.1306 |
| $V_{oc}$ (V) | 1.094 | 1.094 |

The radiative-limit voltage is 1.146 V, and the yield term lowers it by 52.6 mV. If all reabsorbed photons were discarded, the lifetime would be $\tau_0$ and the yield $\eta_{int}p_e$ = 0.0150. Recycling multiplies both by 8.68 and raises the voltage by 55.9 mV. In this model the effective lifetime exceeds even the radiative lifetime $\tau_r$. The ratio $\Delta/N_A$ is 9.44 × 10⁻⁴, in accordance with the premise of low excitation.

## 5. What each route assumes

**Both routes** assume a uniform excess density much smaller than $N_A$, a constant $\tau_{nr}$, Boltzmann statistics, and one new pair per photon absorbed in the film. Both take the substrate to return no emitted light. The lifetime result requires the photon's time of flight to be much shorter than $\tau_0$. The logarithmic voltage relation requires $e^{qV_{oc}/k_BT}\gg1$.

**The first route** further assumes that

- successive emissions and reabsorptions are independent, and each new pair relaxes to the same energy and depth distribution before it recombines;
- light follows rays in a flat film whose faces transmit fully below the critical angle and reflect fully above it;
- emission is isotropic and uniform in depth.

It places no thermal condition on the spectrum: $S(E)$ may be any normalised spectrum within the absorbing range.

**The second route** further assumes that

- the film is reciprocal, and its carriers are in quasi-equilibrium at the temperature $T$ with one splitting $qV$;
- $E-qV\gg k_BT$ over the spectrum, and $\alpha$ does not change under excitation;
- the internal photon flux in equilibrium is the isotropic bulk value $n^2b$.

It places no condition on the angular transmission of the faces, which enters through $a_f$ and $a_s$. In return, the spectrum is no longer free, because detailed balance ties it to the absorption.